# Impurity charge from a complex-energy contour, compared with real-axis integration: a numerical check

```python
"""Charge of an embedded impurity from a semicircular complex-energy contour.

Result under test: n = -(2/pi) Im integral of G(z) dz along an upper semicircle
from EB (below the whole spectrum) to EF, where G(z) = 1/(z - eps - V^2 g(z)).
g is the end-site Green function of a semi-infinite chain with hopping T.
N-point Gauss-Legendre quadrature of a pole with residue Z at x0 has the error
2 pi |Z| rho^-(2N+1), rho = |x0 + sqrt(x0^2-1)|, both on the arc and on the line
E + i eta. The line also has a bias linear in eta.
Energies are in eV, occupations in electrons (both spins).
Level A: resonance above EF. Level B: bound state below the band.
"""
from functools import lru_cache
from itertools import combinations
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.sparse.linalg import eigsh
from scipy.special import expit

T, V, EF, EB = 2.5, 1.0, 0.0, -8.0
LEVELS = {"A": 1.0, "B": -5.5}
CENTRE, RADIUS = (EB + EF) / 2, (EF - EB) / 2
U_ROUGH = 4.0
TOL = 1e-4


@lru_cache(maxsize=None)
def gauss(n):
    return np.polynomial.legendre.leggauss(n)


def root(z):
    z = np.asarray(z, dtype=complex)
    return np.sqrt(z - 2 * T) * np.sqrt(z + 2 * T)


def green(z, eps, v=V):
    return 1 / (z - eps - v**2 * (z - root(z)) / (2 * T**2))


def arc_integral(eps, n, v=V, bottom=EB):
    x, w = gauss(n)
    c, r = (bottom + EF) / 2, (EF - bottom) / 2
    turn = r * np.exp(1j * np.pi * (1 - x) / 2)
    return np.sum(w * green(c + turn, eps, v) * (-0.5j * np.pi) * turn)


def line_gauss(eps, eta, n):
    x, w = gauss(n)
    return RADIUS * np.sum(w * green(CENTRE + RADIUS * x + 1j * eta, eps))


def line_midpoint(eps, eta, m):
    h = (EF - EB) / m
    energy = EB + h * (np.arange(m) + 0.5)
    return h * np.sum(green(energy + 1j * eta, eps))


def charge(integral):
    return -2 / np.pi * np.imag(integral)


def rectangle_integral(eps, eta, arc):
    """Integral along E + i eta from the arc value and two vertical legs."""
    x, w = gauss(24)
    y = eta * (x + 1) / 2
    legs = green(EF + 1j * y, eps) - green(EB + 1j * y, eps)
    return arc + 0.5j * eta * np.sum(w * legs)


def ellipse(x0):
    x0 = complex(x0)
    size = abs(x0 + np.sqrt(x0 - 1) * np.sqrt(x0 + 1))
    return max(size, 1 / size)


def pole_error(residue, x0, n):
    return 2 * np.pi * abs(residue) * ellipse(x0) ** (-(2 * n + 1))


def pole_candidates(eps):
    a = V**2 / (2 * T**2)
    return np.roots([(1 - a)**2 - a**2, -2 * (1 - a) * eps,
                     eps**2 + 4 * a**2 * T**2]).astype(complex)


def spectral_density(energy, eps):
    """Per-spin density inside the band, from real shift and half-width."""
    shift = V**2 * energy / (2 * T**2)
    half = V**2 * np.sqrt(max(4 * T**2 - energy**2, 0)) / (2 * T**2)
    return half / np.pi / ((energy - eps - shift)**2 + half**2)


def chain_states(eps, sites):
    diagonal = np.zeros(sites)
    diagonal[0] = eps
    hopping = np.full(sites - 1, -T)
    hopping[0] = -V
    energy, vector = eigh_tridiagonal(diagonal, hopping)
    return energy, vector[0]**2


def interacting_cluster(eps, u, sites=8):
    """Half-filled open chain with repulsion u on the impurity, exact ground state."""
    states = list(combinations(range(sites), sites // 2))
    index = {s: k for k, s in enumerate(states)}
    h = sparse.lil_matrix((len(states), len(states)))
    occupied = np.array([float(0 in s) for s in states])
    for s, k in index.items():
        h[k, k] = eps * occupied[k]
        for j in range(sites - 1):
            if j in s and j + 1 not in s:
                moved = tuple(sorted((set(s) - {j}) | {j + 1}))
                amplitude = -V if j == 0 else -T
                h[k, index[moved]] = amplitude
                h[index[moved], k] = amplitude
    h = h.tocsr()
    one = sparse.identity(len(states), format="csr")
    n0 = sparse.diags(occupied)
    full = sparse.kron(h, one) + sparse.kron(one, h) + u * sparse.kron(n0, n0)
    _, vec = eigsh(full.tocsr(), k=1, which="SA", v0=np.ones(len(states)**2))
    weight = vec[:, 0]**2
    return 2 * float(weight @ np.kron(occupied, np.ones(len(states))))


print(f"hopping {T} eV, coupling {V} eV, band {-2*T} to {2*T} eV")
print(f"EF {EF} eV, contour bottom {EB} eV, radius {RADIUS} eV")
print(f"half-width V^2/T at mid-band: {V**2/T:.3f} eV")

# Singularities: resonance pole on the continued sheet (A), bound state (B)
cand = pole_candidates(LEVELS["A"])
z_res = cand[np.argmin(cand.imag)]
s_res = complex(root(z_res))
assert z_res.imag < 0
assert abs(z_res - LEVELS["A"] - V**2 * (z_res + s_res) / (2 * T**2)) < 1e-10
z_a = 1 / (1 - V**2 * (1 + z_res / s_res) / (2 * T**2))
cand = pole_candidates(LEVELS["B"])
physical = [z.real for z in cand if abs(
    z - LEVELS["B"] - V**2 * (z - complex(root(z))) / (2 * T**2)) < 1e-8]
assert len(physical) == 1 and EB < physical[0] < -2 * T
e_bound = physical[0]
z_b = 1 / (1 - V**2 * (1 - e_bound / root(e_bound).real) / (2 * T**2))


def arc_position(z, side):
    """Quadrature variable of z, on the branch next to the EF or bottom end."""
    ratio = (z - CENTRE) / RADIUS
    angle = np.angle(ratio) if side == "EF" else np.pi
    return 1 - 2 * (angle - 1j * np.log(abs(ratio))) / np.pi


x_arc = {"A": arc_position(z_res, "EF"), "B": arc_position(e_bound, "bottom")}
residue = {"A": z_a, "B": z_b}
print(f"A: resonance pole {z_res.real:.4f} {z_res.imag:+.4f}i eV, |Z| {abs(z_a):.4f}")
print(f"B: bound state {e_bound:.4f} eV, weight Z {z_b:.4f}")

reference, n_exact = {}, {}
kelvin = constants.k / constants.e
for name, eps in LEVELS.items():
    reference[name] = arc_integral(eps, 120)
    n_exact[name] = charge(reference[name])
    band = 2 * quad(lambda a: spectral_density(-2*T*np.cos(a), eps)
                    * 2*T*np.sin(a), 0, np.arccos(-EF/(2*T)),
                    epsabs=1e-12, epsrel=1e-12)[0]
    direct = band + (2 * z_b if name == "B" else 0)
    assert abs(direct - n_exact[name]) < 1e-9
    level, weight = chain_states(eps, 1500)

    def thermal(kt):
        return 2 * np.sum(weight * expit(-(level - EF) / kt))
    cold = (4 * thermal(0.01) - thermal(0.02)) / 3
    assert abs(cold - n_exact[name]) < 1e-5
    print(f"{name}: level {eps} eV, occupation {n_exact[name]:.8f} electrons")
    print(f"{name}: 1500-site chain, T->0: {cold:.8f} electrons")
    print(f"{name}: change at 300 K: {thermal(300*kelvin)-n_exact[name]:+.2e} electrons")
print(f"A: net charge with a +1 core: {1-n_exact['A']:+.4f} e")

# A contour that starts above the bound state loses its two electrons' weight
lost = n_exact["B"] - charge(arc_integral(LEVELS["B"], 80, bottom=-5.3))
assert abs(lost - 2 * z_b) < 1e-8
print(f"B: lost if contour starts at -5.3 eV: {lost:.6f} electrons")

# Geometric convergence on the arc, with the predicted prefactor
for name, counts, allowed in (("A", (8, 12, 16, 20, 24), 0.10),
                              ("B", (4, 6, 8, 10), 0.20)):
    print(f"{name}: arc convergence factor rho {ellipse(x_arc[name]):.4f}")
    for n in counts:
        value = arc_integral(LEVELS[name], n)
        error = abs(value - reference[name])
        predicted = pole_error(residue[name], x_arc[name], n)
        if n >= (12 if name == "A" else 6):
            assert abs(error / predicted - 1) < allowed, (name, n, error, predicted)
        print(f"{name}: arc N={n:2d} charge error {charge(value)-n_exact[name]:+.2e},"
              f" bound measured {2*error/np.pi:.2e} predicted {2*predicted/np.pi:.2e}")

# The same law on the broadened line, where the bound pole is eta away
for eta, n in ((0.2, 50), (0.2, 100), (0.1, 100), (0.1, 200)):
    exact_line = rectangle_integral(LEVELS["B"], eta, reference["B"])
    error = abs(line_gauss(LEVELS["B"], eta, n) - exact_line)
    predicted = pole_error(z_b, (e_bound - 1j*eta - CENTRE) / RADIUS, n)
    assert abs(error / predicted - 1) < 0.10, (eta, n, error, predicted)
    print(f"B: line eta={eta} eV N={n} Gauss error bound {2*error/np.pi:.2e}"
          f" predicted {2*predicted/np.pi:.2e}")

# Midpoint rule: Poisson-sum law for a bound state of width eta
eta = 0.05
exact_line = charge(rectangle_integral(LEVELS["B"], eta, reference["B"]))
for m in (80, 93, 107, 120):
    h = (EF - EB) / m
    k = np.arange(1, 12)
    law = 4 * z_b * np.sum(np.exp(-2*np.pi*k*eta/h)
                           * np.cos(2*np.pi*k*(EB + h/2 - e_bound)/h))
    measured = charge(line_midpoint(LEVELS["B"], eta, m)) - exact_line
    assert abs(measured - law) < 2e-4, (m, measured, law)
    if m in (80, 120):
        print(f"B: midpoint eta={eta} eV M={m} error {measured:+.5f} law {law:+.5f}")

# Broadening bias, then node counts for the same total error
print(f"target total error {TOL:.0e} electrons")
for name, eps in LEVELS.items():
    slope = -2 / np.pi * float(np.real(green(EF, eps) - green(EB, eps)))
    eta = 0.01
    bias = charge(line_midpoint(eps, eta, 2**16)) - n_exact[name]
    legs = charge(rectangle_integral(eps, eta, reference[name])) - n_exact[name]
    assert abs(bias - legs) < 1e-7
    assert abs(bias / (slope * eta) - 1) < 0.03
    print(f"{name}: bias at eta=0.01 eV {bias:+.6f}, linear law {slope*eta:+.6f} electrons")
    eta = TOL / 2 / abs(slope)
    grids = [2**k for k in range(3, 19)]
    bad = [m for m in grids
           if abs(charge(line_midpoint(eps, eta, m)) - n_exact[name]) > TOL]
    line_count = 2 * max(bad) if bad else grids[0]
    assert line_count <= grids[-1]
    bad = [n for n in range(1, 41)
           if abs(charge(arc_integral(eps, n)) - n_exact[name]) > TOL]
    arc_count = max(bad) + 1
    assert arc_count < 40 and arc_count < line_count
    print(f"{name}: eta {eta:.2e} eV, line points (doubling) {line_count}, arc points {arc_count}")
    if name == "B":
        estimate = (EF - EB) * np.log(8 * z_b / TOL) / (2 * np.pi * eta)
        assert 0.25 < line_count / estimate < 2.1
        print(f"B: line points from the exponential law {estimate:.0f}")

# Narrow resonance at EF: arc nodes for a given error of the complex integral
# grow as the inverse square root of width. That error bounds the charge error;
# with the level exactly at EF the charge alone needs fewer nodes.
needed = []
for v in (0.4, 0.2, 0.1):
    target = arc_integral(EF, 400, v)
    n = 2
    while 2 / np.pi * abs(arc_integral(EF, n, v) - target) > 1e-6:
        n += 1
    needed.append(n)
    print(f"resonance at EF, half-width {v**2/T:.3f} eV: arc points for error bound 1e-6: {n}")
assert all(abs(b / a - 2) < 0.2 for a, b in zip(needed, needed[1:]))

# Sizes of what the model leaves out, and of the finite-cluster alternative
cluster_errors = []
for sites in range(50, 60):
    level, weight = chain_states(LEVELS["A"], sites)
    cluster_errors.append(abs(2*np.sum(weight[level < EF]) - n_exact["A"]))
print(f"A: largest error of bare 50-59 site clusters {max(cluster_errors):.4f} electrons")
wide = 1 - 2 / np.pi * np.arctan((LEVELS["A"] - EF) / (V**2 / T))
print(f"A: wide-band-limit occupation {wide:.4f} electrons")
rho_f = spectral_density(EF, LEVELS["A"])
print(f"A: density at EF {rho_f:.4f} /eV per spin, U*density {U_ROUGH*rho_f:.3f} (U={U_ROUGH} eV)")
for name, eps in LEVELS.items():
    _, weight = chain_states(eps, 8)
    mean_field = 2 * np.sum(weight[:4])
    assert abs(interacting_cluster(eps, 0.0) - mean_field) < 1e-7
    correlated = interacting_cluster(eps - U_ROUGH * mean_field / 2, U_ROUGH)
    print(f"{name}: 8-site cluster, mean field {mean_field:.4f}, exact {correlated:.4f} electrons")

print("checks complete")
```

Running it gives:

```
hopping 2.5 eV, coupling 1.0 eV, band -5.0 to 5.0 eV
EF 0.0 eV, contour bottom -8.0 eV, radius 4.0 eV
half-width V^2/T at mid-band: 0.400 eV
A: resonance pole 1.0952 -0.4259i eV, |Z| 1.0954
B: bound state -5.7342 eV, weight Z 0.9230
A: level 1.0 eV, occupation 0.19896081 electrons
A: 1500-site chain, T->0: 0.19896065 electrons
A: change at 300 K: +3.85e-04 electrons
B: level -5.5 eV, occupation 1.98056579 electrons
B: 1500-site chain, T->0: 1.98056579 electrons
B: change at 300 K: -3.06e-06 electrons
A: net charge with a +1 core: +0.8010 e
B: lost if contour starts at -5.3 eV: 1.846021 electrons
A: arc convergence factor rho 1.5985
A: arc N= 8 charge error -1.00e-03, bound measured 1.44e-03 predicted 1.51e-03
A: arc N=12 charge error +3.29e-05, bound measured 3.43e-05 predicted 3.54e-05
A: arc N=16 charge error -7.88e-07, bound measured 8.10e-07 predicted 8.30e-07
A: arc N=20 charge error +1.39e-08, bound measured 1.91e-08 predicted 1.95e-08
A: arc N=24 charge error -1.28e-10, bound measured 4.49e-10 predicted 4.57e-10
B: arc convergence factor rho 2.1328
B: arc N= 4 charge error +2.42e-04, bound measured 3.84e-03 predicted 4.04e-03
B: arc N= 6 charge error -7.72e-05, bound measured 1.88e-04 predicted 1.95e-04
B: arc N= 8 charge error +6.48e-06, bound measured 9.18e-06 predicted 9.45e-06
B: arc N=10 charge error -4.07e-07, bound measured 4.46e-07 predicted 4.57e-07
B: line eta=0.2 eV N=50 Gauss error bound 1.36e-02 predicted 1.37e-02
B: line eta=0.2 eV N=100 Gauss error bound 5.34e-05 predicted 5.35e-05
B: line eta=0.1 eV N=100 Gauss error bound 1.40e-02 predicted 1.40e-02
B: line eta=0.1 eV N=200 Gauss error bound 5.46e-05 predicted 5.46e-05
B: midpoint eta=0.05 eV M=80 error +0.08370 law +0.08367
B: midpoint eta=0.05 eV M=120 error -0.03277 law -0.03278
target total error 1e-04 electrons
A: bias at eta=0.01 eV +0.004752, linear law +0.004770 electrons
A: eta 1.05e-04 eV, line points (doubling) 128, arc points 11
B: bias at eta=0.01 eV -0.003849, linear law -0.003849 electrons
B: eta 1.30e-04 eV, line points (doubling) 131072, arc points 6
B: line points from the exponential law 109882
resonance at EF, half-width 0.064 eV: arc points for error bound 1e-6: 53
resonance at EF, half-width 0.016 eV: arc points for error bound 1e-6: 106
resonance at EF, half-width 0.004 eV: arc points for error bound 1e-6: 212
A: largest error of bare 50-59 site clusters 0.0261 electrons
A: wide-band-limit occupation 0.2422 electrons
A: density at EF 0.1098 /eV per spin, U*density 0.439 (U=4.0 eV)
A: 8-site cluster, mean field 0.3433, exact 0.4479 electrons
B: 8-site cluster, mean field 1.9720, exact 1.9719 electrons
checks complete
```
